# Why wide ferroelectric domains replace the double well by its convex hull: verification in Python

```python
"""
Result under test: at fixed average polarization, a ferroelectric free to split
into wide domains has the convex hull of its double-well energy as its
equilibrium energy, when wall and depolarization energies are negligible.

Symbols (SI): f(P) = -a P^2/2 + b P^4/4 with a, b > 0; wells at +-P0.
Gradient energy kappa (dP/dx)^2 / 2; wall profile P0 tanh(x/w).
Reduced units: p = P/P0, energy density in a P0^2, field in a P0, length in w.
In these units f = -p^2/2 + p^4/4 and the gradient energy is (dp/ds)^2 / 4.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linprog, brentq, minimize
from scipy.sparse import diags, bmat, csc_matrix
from scipy.sparse.linalg import spsolve


def well(p):
    return -p**2 / 2 + p**4 / 4


def well_slope(p):
    return -p + p**3


grid = np.linspace(-1.6013, 1.6, 4001)


def best_mixture(energy, mean):
    """Least energy over ALL mixtures of grid polarizations with given mean."""
    res = linprog(energy(grid), A_eq=np.vstack([np.ones_like(grid), grid]),
                  b_eq=[1.0, mean], bounds=(0, None), method="highs")
    assert res.status == 0
    return res.fun, res.eqlin.marginals[1], res.x


# --- symmetric well: mixture minimum against the hull formula
for mean in (-0.9, -0.4, 0.0, 0.25, 0.8, 1.1003, 1.3004):
    energy, field, weights = best_mixture(well, mean)
    inside = abs(mean) < 1
    assert abs(energy - (-0.25 if inside else well(mean))) < 5e-6
    assert abs(field - (0.0 if inside else well_slope(mean))) < 5e-3
    if inside:
        used = grid[weights > 1e-6]
        assert np.all(np.abs(np.abs(used) - 1) < 3e-3)
        assert abs(weights[grid > 0].sum() - (1 + mean) / 2) < 3e-3

# --- double Legendre transform gives the same function
fields = np.linspace(-2, 2, 2001)
lowest = np.array([np.min(well(grid) - e * grid) for e in fields])
for mean in (0.25, 0.8, 1.2):
    double_transform = np.max(lowest + fields * mean)
    assert abs(double_transform - best_mixture(well, mean)[0]) < 1e-5


# --- asymmetric well: mixture minimum against the equal-area rule
def skew(p):
    return -p**2 / 2 + p**4 / 4 + 0.08 * p**5 + 0.05 * p**6 - 0.1 * p


def skew_slope(p):
    return -p + p**3 + 0.4 * p**4 + 0.3 * p**5 - 0.1


def skew_curvature(p):
    return -1 + 3 * p**2 + 1.6 * p**3 + 1.5 * p**4


spin_left = brentq(skew_curvature, -1, 0)
spin_right = brentq(skew_curvature, 0, 1)


def outer_roots(e):
    return (brentq(lambda p: skew_slope(p) - e, -2.5, spin_left),
            brentq(lambda p: skew_slope(p) - e, spin_right, 2.5))


def net_area(e):
    left, right = outer_roots(e)
    return quad(lambda p: skew_slope(p) - e, left, right)[0]


skew_field = brentq(net_area, skew_slope(spin_right) + 1e-6,
                    skew_slope(spin_left) - 1e-6)
skew_left, skew_right = outer_roots(skew_field)
skew_energy, skew_multiplier, _ = best_mixture(skew, 0.1)
assert abs(skew_multiplier - skew_field) < 2e-5
assert abs(skew_energy - skew(skew_left)
           - skew_field * (0.1 - skew_left)) < 5e-6
assert abs(skew_field) > 0.01

# --- small equal splits: energy falls inside the spinodal, rises outside it
for mean, sign in ((0.25, -1), (0.55, -1), (0.60, 1), (0.80, 1)):
    small_split = (well(mean + 0.01) + well(mean - 0.01)) / 2 - well(mean)
    assert sign * small_split > 0
    assert best_mixture(well, mean)[0] < well(mean) - 1e-3


# --- one wall in a finite width, mean polarization constrained
def wall_state(width, mean, step=0.1):
    n = int(round(width / step))
    s = (np.arange(n) + 0.5) * step
    centre = width * (1 - mean) / 2
    p = np.tanh((s - centre) / 1.2)
    field = 0.0
    main = np.full(n, 2.0)
    main[0] = main[-1] = 1.0
    stiffness = diags([-np.ones(n - 1), main, -np.ones(n - 1)],
                      [-1, 0, 1]) * (0.5 / step**2)
    column = csc_matrix(-np.ones((n, 1)))
    row = csc_matrix(np.ones((1, n)) / n)
    residual = np.ones(1)
    for _ in range(40):
        residual = np.append(well_slope(p) + stiffness @ p - field,
                             p.mean() - mean)
        if np.max(np.abs(residual)) < 1e-10:
            break
        hessian = stiffness + diags([3 * p**2 - 1], [0])
        change = spsolve(bmat([[hessian, column], [row, None]], format="csc"),
                         -residual)
        p = p + change[:-1]
        field += change[-1]
    assert np.max(np.abs(residual)) < 1e-8
    energy = well(p).mean() + 0.25 * np.sum(np.diff(p)**2) / step / width
    return energy, field, np.max(np.abs(p - np.tanh(s - centre)))


wall_rows = []
for width in (25, 50, 100, 400):
    energy, field, profile_error = wall_state(width, 0.25)
    excess = energy + 0.25
    assert excess > 0
    assert abs(excess * width / (2 / 3) - 1) < 5e-3
    assert abs(field) < 1e-5 and profile_error < 5e-3
    wall_rows.append((width, excess))


# --- zero mean, p varying along the width only: no wall below pi/sqrt(2)
def largest_amplitude(width, n=40):
    step = width / n
    s = (np.arange(n) + 0.5) * step

    def energy(p):
        return well(p).mean() + 0.25 * np.sum(np.diff(p)**2) / step / width

    res = minimize(energy, 0.3 * np.cos(np.pi * s / width), method="SLSQP",
                   constraints={"type": "eq", "fun": lambda p: p.mean()},
                   options={"ftol": 1e-12, "maxiter": 400})
    return np.max(np.abs(res.x))


critical_width = np.pi / np.sqrt(2)
assert largest_amplitude(2.05) < 0.02 and 2.05 < critical_width
assert largest_amplitude(2.40) > 0.3 and 2.40 > critical_width

# --- worked example: rough hafnium-zirconium-oxide regime
P0 = 0.20                 # C/m^2
intrinsic_field = 2e8     # V/m
half_width = 0.5e-9       # m
thickness, side = 10e-9, 200e-9
P_mean = 0.05
temperature = 300.0
coercive_measured = 1e8   # V/m, rough
dead_thickness, dead_eps = 0.5e-9, 30.0

a = 3 * np.sqrt(3) * intrinsic_field / (2 * P0)
b = a / P0**2
kappa = half_width**2 * a / 2
sigma = 4 * kappa * P0**2 / (3 * half_width)
unit = a * P0**2
barrier = unit / 4
trial = np.linspace(0, P0, 20001)
assert abs(np.max(a * trial - b * trial**3) / intrinsic_field - 1) < 1e-6
sigma_quad = quad(lambda P: np.sqrt(2 * kappa * max(
    -a * P**2 / 2 + b * P**4 / 4 + a * P0**2 / 4, 0.0)), -P0, P0)[0]
assert abs(sigma_quad / sigma - 1) < 1e-6

mean = P_mean / P0
mix_energy, mix_field, mix_weights = best_mixture(well, mean)
saved = (well(mean) - mix_energy) * unit
uniform_field = well_slope(mean) * a * P0
volume = side**2 * thickness
wall_cost = sigma * side * thickness
excess_device = wall_rows[-1][1] * unit
assert abs(side / half_width - wall_rows[-1][0]) < 1e-6
assert abs(excess_device * volume / wall_cost - 1) < 5e-3

# --- series dead layer: the hull must be taken of the sum
ratio = dead_thickness / (const.epsilon_0 * dead_eps * thickness) / a
layer_energy = best_mixture(lambda p: well(p) + ratio * p**2 / 2, mean)[0]
assert abs(layer_energy + (1 - ratio)**2 / 4) < 5e-6
convex_energy = best_mixture(lambda p: well(p) + 1.2 * p**2 / 2, mean)[0]
assert abs(convex_energy - well(mean) - 0.6 * mean**2) < 5e-6
P_layer = P0 * np.sqrt(1 - ratio)
dead_field = P_layer / (const.epsilon_0 * dead_eps)

MVcm, Jcm3, uC = 1e8, 1e6, 1e-2
eV = const.e
print(f"Well polarization P0: {P0/uC:.1f} uC/cm2")
print(f"Intrinsic field: {intrinsic_field/MVcm:.2f} MV/cm")
print(f"Film thickness: {thickness*1e9:.1f} nm; side: {side*1e9:.0f} nm")
print(f"Wall half-width w: {half_width*1e9:.2f} nm")
print(f"Landau a: {a:.4e} m/F")
print(f"Landau b: {b:.4e} m^5/(F C^2)")
print(f"Gradient coefficient kappa: {kappa:.4e} m^3/F")
print(f"Barrier f(0)-f(P0): {barrier/Jcm3:.2f} J/cm3")
print(f"Spinodal polarization: {P0/np.sqrt(3)/uC:.2f} uC/cm2")
print("Pmean uC/cm2 | above well J/cm3: uniform, mixture"
      " | field MV/cm: uniform, mixture")
for P in (0.0, 0.05, 0.10, 0.15, 0.25):
    q = P / P0
    e_mix, field_mix, _ = best_mixture(well, q)
    values = [(well(q) + 0.25) * unit / Jcm3, (e_mix + 0.25) * unit / Jcm3,
              well_slope(q) * a * P0 / MVcm, field_mix * a * P0 / MVcm]
    print(f"  {P/uC:.0f} | " + ", ".join(f"{round(v, 2) + 0.0:.2f}"
                                        for v in values))
print(f"Example mean polarization: {P_mean/uC:.1f} uC/cm2")
print(f"Up fraction, lever rule: {(1+mean)/2:.4f}")
print(f"Up fraction, mixture search: {mix_weights[grid > 0].sum():.4f}")
print(f"Energy saved by splitting: {saved/Jcm3:.2f} J/cm3")
print(f"Energy saved in capacitor: {saved*volume/eV/1e3:.2f} keV")
print(f"Voltage of uniform state: {uniform_field*thickness:.3f} V")
print(f"Wall energy sigma: {sigma*1e3:.2f} mJ/m2")
print(f"Energy of one wall: {wall_cost/eV:.1f} eV")
print("Width/w | excess over hull, in barriers | excess*width/(2/3)")
for width, excess in wall_rows:
    print(f"  {width} | {4*excess:.5f} | {excess*width*1.5:.5f}")
print(f"Wall excess in capacitor: {excess_device/Jcm3:.4f} J/cm3")
print(f"Least width for a split along that width, zero mean: "
      f"{critical_width*half_width*1e9:.2f} nm")
print(f"Sigma making excess 10% of barrier: {0.1*barrier*side*1e3:.0f} mJ/m2")
print(f"Asymmetric well, reduced: field {skew_field:.5f} (equal area)")
print(f"  field {skew_multiplier:.5f} (mixture search)")
print(f"  contact points {skew_left:.4f} and {skew_right:.4f}")
print(f"Dead layer: {dead_thickness*1e9:.1f} nm, permittivity {dead_eps:.0f}")
print(f"  c/a: {ratio:.4f}")
print(f"  plateau raised by: {(layer_energy+0.25)*unit/Jcm3:.2f} J/cm3")
print(f"  that rise over barrier: {4*(layer_energy+0.25):.3f}")
print(f"  barrier left: {(1-ratio)**2*barrier/Jcm3:.2f} J/cm3")
print(f"  domain polarization: {P_layer/uC:.2f} uC/cm2")
print(f"  field in dead layer: {dead_field/MVcm:.2f} MV/cm")
print(f"  opposing field in film: "
      f"{dead_field*dead_thickness/thickness/MVcm:.3f} MV/cm")
print(f"eps0*E/P0 at intrinsic field: "
      f"{const.epsilon_0*intrinsic_field/P0:.4f}")
print(f"Aspect ratio, thickness/side: {thickness/side:.3f}")
print(f"Thermal energy at {temperature:.0f} K: "
      f"{const.k*temperature/eV:.4f} eV")
print(f"Rough measured coercive field: {coercive_measured/MVcm:.1f} MV/cm")
print(f"Pinning work, -P0 to +P0: {coercive_measured*2*P0/Jcm3:.1f} J/cm3")
print("every check passed")
```

Running it gives:

```
Well polarization P0: 20.0 uC/cm2
Intrinsic field: 2.00 MV/cm
Film thickness: 10.0 nm; side: 200 nm
Wall half-width w: 0.50 nm
Landau a: 2.5981e+09 m/F
Landau b: 6.4952e+10 m^5/(F C^2)
Gradient coefficient kappa: 3.2476e-10 m^3/F
Barrier f(0)-f(P0): 25.98 J/cm3
Spinodal polarization: 11.55 uC/cm2
Pmean uC/cm2 | above well J/cm3: uniform, mixture | field MV/cm: uniform, mixture
  0 | 25.98, 0.00, 0.00, 0.00
  5 | 22.83, 0.00, -1.22, 0.00
  10 | 14.61, 0.00, -1.95, 0.00
  15 | 4.97, 0.00, -1.70, 0.00
  25 | 8.22, 8.22, 3.65, 3.65
Example mean polarization: 5.0 uC/cm2
Up fraction, lever rule: 0.6250
Up fraction, mixture search: 0.6251
Energy saved by splitting: 22.83 J/cm3
Energy saved in capacitor: 57.01 keV
Voltage of uniform state: -1.218 V
Wall energy sigma: 34.64 mJ/m2
Energy of one wall: 432.4 eV
Width/w | excess over hull, in barriers | excess*width/(2/3)
  25 | 0.10663 | 0.99967
  50 | 0.05332 | 0.99967
  100 | 0.02666 | 0.99967
  400 | 0.00666 | 0.99967
Wall excess in capacitor: 0.1731 J/cm3
Least width for a split along that width, zero mean: 1.11 nm
Sigma making excess 10% of barrier: 520 mJ/m2
Asymmetric well, reduced: field -0.04397 (equal area)
  field -0.04397 (mixture search)
  contact points -1.0222 and 0.8323
Dead layer: 0.5 nm, permittivity 30
  c/a: 0.0725
  plateau raised by: 3.63 J/cm3
  that rise over barrier: 0.140
  barrier left: 22.35 J/cm3
  domain polarization: 19.26 uC/cm2
  field in dead layer: 7.25 MV/cm
  opposing field in film: 0.363 MV/cm
eps0*E/P0 at intrinsic field: 0.0089
Aspect ratio, thickness/side: 0.050
Thermal energy at 300 K: 0.0259 eV
Rough measured coercive field: 1.0 MV/cm
Pinning work, -P0 to +P0: 40.0 J/cm3
every check passed
```
